# Does biaxial strain split the two growth-direction valleys in silicon?

**Question**

I am looking at electrons in a thin silicon layer grown on relaxed Si\(_{0.7}\)Ge\(_{0.3}\), with the growth direction \(z\) along [001]. The layer is stretched in its plane, which lifts the sixfold valley degeneracy by more than a tenth of an electronvolt. For a spin qubit I need a single low-lying valley state, well separated from the next one. I assumed that the strain provides this, and that more strain would provide more of it. A colleague says that the strain splitting and the "valley splitting" of a qubit are different things. Are they? If strain can separate \(z\) from \(x\), why not \(+z\) from \(-z\)?

**Answer**

Your colleague is right. Strain distinguishes axes, not the two directions along one axis. A homogeneous strain leaves the valleys at \(+k_0\) and \(-k_0\) degenerate. Their splitting comes from a potential that varies in space, such as the walls of the well.

**What the strain does**

Let \(\varepsilon_\parallel\) be the in-plane strain and \(\varepsilon_\perp\) the strain along \(z\), with stretching positive. The top surface is free, so the normal stress vanishes:

\[
C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel=0
\quad\Rightarrow\quad
\varepsilon_\perp=-\frac{2C_{12}}{C_{11}}\varepsilon_\parallel .
\]

With rough elastic constants of 166 and 64 GPa and \(\varepsilon_\parallel=1.2\%\), this gives \(\varepsilon_\perp=-0.925\%\).

Consider the energy shift of the \(+z\) valley to first order in strain. A 90° rotation about \(z\), combined with a shift along \(z\), maps the crystal and this valley onto themselves. It exchanges \(\varepsilon_{xx}\) and \(\varepsilon_{yy}\), so these must enter with equal coefficients. It reverses \(\varepsilon_{xy}\), which therefore cannot enter linearly. Applied twice, it reverses \(\varepsilon_{xz}\) and \(\varepsilon_{yz}\), which drop out too. What remains is

\[
\delta E_z=\Xi_d(\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz})+\Xi_u\varepsilon_{zz}.
\]

For a valley along a cubic axis \(\mathbf n\), the last term becomes \(\Xi_u\,\mathbf n\cdot\boldsymbol\varepsilon\,\mathbf n\). The vector \(\mathbf n\) appears twice, so replacing it by \(-\mathbf n\) changes nothing. The trace term is common to all six valleys and cancels in the difference:

\[
E_{\text{in-plane}}-E_z=\Xi_u(\varepsilon_\parallel-\varepsilon_\perp).
\]

I computed the bands with a local empirical pseudopotential. Its form factor is

\[
v(q)=\frac{0.2685\,(q^2-2.19)}{2.06\,e^{0.487q^2}-1},
\]

in hartree, with \(q\) in inverse bohr, rescaled by the cell volume under strain. A separate uniaxial strain of ±0.2% gives \(\Xi_u=7.85\) eV. The formula then predicts

\[
7.85\ \text{eV}\times(0.0120+0.00925)=0.167\ \text{eV}.
\]

Finding the band minima directly at the full biaxial strain also gives 0.167 eV; the two values differ by 0.3 meV. A larger plane-wave basis lowers both by about 0.3 meV, which takes the direct value to 0.166 eV. The two \(z\) valleys are lower, as the positive sign says.

**Why \(+z\) and \(-z\) keep the same energy**

The formula above is linear in strain, but the degeneracy does not rest on that. Leave out spin first. The Hamiltonian of the uniformly strained crystal is \(H=p^2/2m+V(\mathbf r)\) with \(V\) real. Take a Bloch state \(\psi_{\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}\). Complex conjugation of \(H\psi_{\mathbf k}=E\psi_{\mathbf k}\) gives

\[
H\psi_{\mathbf k}^*=E\psi_{\mathbf k}^*,\qquad
\psi_{\mathbf k}^*=e^{-i\mathbf k\cdot\mathbf r}u_{\mathbf k}^* .
\]

This is a Bloch state at \(-\mathbf k\) with the same energy. Nothing was assumed about the size or form of the homogeneous strain, so shear is covered as well.

With spin, use time reversal, which reverses both \(\mathbf p\) and the Pauli matrices \(\boldsymbol\sigma\). The spin–orbit term, proportional to \((\nabla V\times\mathbf p)\cdot\boldsymbol\sigma\), is unchanged because two signs cancel. Hence

\[
E(\mathbf k,\mathbf s)=E(-\mathbf k,-\mathbf s).
\]

Homogeneous strain also preserves the inversion centre midway between two bonded silicon atoms. Inversion reverses \(\mathbf k\) but not spin. Together the two symmetries make each valley twofold spin degenerate, so the lowest bulk level has four states, two valleys times two spins, as long as the two minima lie inside the zone.

In the computed bands, separate searches for the \(+z\) and \(-z\) minima agree to within rounding error, both for biaxial strain and with an added shear \(\varepsilon_{xy}=1\%\). To see that such a comparison can fail, I added a term \(\lambda p_z^3\), with \(\lambda=0.01\) in atomic units. It is odd in momentum and breaks time reversal. The two minima then differ by 29 meV.

**Why the two valleys do not mix in the bulk**

Equal energies alone are not enough. Two states of equal energy still split if the Hamiltonian couples them. Here lattice translations forbid it. Under translation by a lattice vector \(\mathbf R\), the matrix element \(\langle\psi_{\mathbf k_0}|H|\psi_{-\mathbf k_0}\rangle\) acquires a factor \(e^{\pm2i\mathbf k_0\cdot\mathbf R}\), the sign depending on the direction of the shift. But \(H\) is periodic, so the element cannot change. It must vanish unless \(2\mathbf k_0\) is a reciprocal lattice vector.

Let \(a_\perp\) be the strained lattice constant along \(z\). The computed minimum is at \(k_0=0.828\,(2\pi/a_\perp)\), so \(2k_0=1.656\,(2\pi/a_\perp)\). The reciprocal lattice vectors along \(z\) are even multiples of \(2\pi/a_\perp\), and the condition for mixing is not met. At the zone boundary itself, \(k_0=2\pi/a_\perp\), the two labels would denote the same point. Without shear the minimum cannot lie there: two bands cross at that point with nonzero slope, so the lower one has a peak, not a minimum. A shear \(\varepsilon_{xy}\) opens a gap there and pushes the minima outward. If it is large enough, they reach the boundary and merge into a single valley. In this model, with the relative shift of the two sublattices included, that happens between 3% and 4% shear. Biaxial strain alone does not do this.

**What does split them**

Now add a confining potential \(U(z)\), which is not periodic. Call the two degenerate confined states \(|+\rangle\) and \(|-\rangle\). Since \(U\) is real and the states are complex conjugates, \(\langle+|U|+\rangle=\langle-|U|-\rangle\), so the diagonal energies stay equal. With \(\Delta=\langle+|U|-\rangle\), the energies follow from

\[
\begin{vmatrix}E_0-E&\Delta\\ \Delta^*&E_0-E\end{vmatrix}=0
\quad\Rightarrow\quad
(E_0-E)^2=|\Delta|^2
\quad\Rightarrow\quad
E=E_0\pm|\Delta| .
\]

The valley splitting is therefore \(2|\Delta|\), to first order in the valley coupling.

To see what sets \(\Delta\), write \(\psi_\pm\approx F(z)e^{\pm ik_0z}u_\pm(\mathbf r)\), where the real envelope \(F\) varies slowly and \(\int F^2dz=1\). Keeping the cell average \(M\) of \(u_+^*u_-\),

\[
\Delta\approx M\int F^2(z)\,U(z)\,e^{-2ik_0z}\,dz .
\]

The integral picks out variation at wavevector \(2k_0\). With \(a_\perp=0.538\) nm, this is 19.3 nm\(^{-1}\), a wavelength of about 0.32 nm. In a crystal without shear, confinement alone is thus not sufficient: the potential must change on an atomic length scale.

I tested the first-order result by placing a weak Gaussian spike, 2 meV high with standard deviation 0.10 nm, at the centre of a smooth well. The \(2\times2\) matrix gives 0.00844 meV and full diagonalization gives 0.00833 meV, a difference of 1.3% relative to the latter.

**Could a slower variation do it?**

Reciprocal lattice vectors can supply momentum, so one might expect the much smaller wavevector \(2k_0-4\pi/a_\perp\), about 4 nm\(^{-1}\) in magnitude, to work too. A screw symmetry \(S\) forbids it in the biaxially strained crystal. \(S\) rotates by 90° about \(z\) and shifts by \(a_\perp/4\). Four such operations make a translation by \(a_\perp\), so

\[
S\psi_+=\chi e^{-ik_0a_\perp/4}\psi_+,\qquad \chi^4=1 .
\]

A mirror plane containing \(z\) and an in-plane diagonal reverses the rotation but not the shift. The mirrored operation is therefore \(S^{-1}\) combined with a lattice translation whose \(z\) component is \(a_\perp/2\). Its eigenvalue on \(\psi_+\) is \(\chi^*e^{ik_0a_\perp/4}e^{-ik_0a_\perp/2}=\chi^*e^{-ik_0a_\perp/4}\). The mirror keeps \(k_0\), and the valley state is nondegenerate without spin, so the mirror maps \(\psi_+\) onto itself up to a factor. The mirrored operation must then have the same eigenvalue as \(S\), hence \(\chi=\chi^*=\pm1\). Its complex conjugate obeys \(S\psi_-=\chi e^{+ik_0a_\perp/4}\psi_-\). Apply \(S\) to everything inside the matrix element of \(e^{iqz}\), which itself becomes \(e^{iq(z-a_\perp/4)}\):

\[
\langle+|e^{iqz}|-\rangle
=e^{i(2k_0-q)a_\perp/4}\,\langle+|e^{iqz}|-\rangle .
\]

For \(q=2k_0\) the factor is 1. For \(q=2k_0-4\pi/a_\perp\) it is \(e^{i\pi}=-1\), so the element must vanish. The computed overlaps are 0.22 in the first case and zero to rounding in the second.

Shear \(\varepsilon_{xy}\) destroys the fourfold screw symmetry. At 1% shear the second overlap becomes 0.09 in this model, which carries the atoms along with the deformation and leaves out the relative shift of the two sublattices that a real shear also causes. Including that shift, with an internal-strain parameter of 0.53, raises the overlap to about 0.21. Strain can therefore open a channel through which a nonuniform potential splits the valleys. It still does not split them by itself, as the degenerate sheared bulk shows.

**Numbers for a well**

I placed the strained crystal in a well 8.07 nm wide with a 150 meV barrier, and expanded its states in ten bulk bands. Strain is the same throughout, including in the barrier. With abrupt walls the valley splitting is 0.051 meV; a larger plane-wave basis lowers it to 0.050 meV, and the value with a gate field given below by about 0.001 meV. Compare the two scales:

\[
\frac{166.5\ \text{meV}}{0.051\ \text{meV}}\approx3300 .
\]

At fixed strain, width and barrier height, I then blurred the walls with a Gaussian of standard deviation \(\sigma\). This multiplies the Fourier component of \(U\) at \(q\) by \(e^{-q^2\sigma^2/2}\). For \(\sigma=0.1\) nm the splitting falls to 0.010 meV. For \(\sigma=0.5\) nm it is below \(10^{-9}\) meV, zero for any practical purpose. The strain splitting has not gone anywhere, and the electron is still confined; the sharp feature has gone.

The factor at \(q=2k_0\) alone is 0.15 for \(\sigma=0.1\) nm, whereas the computed ratio is 0.20. The two need not agree: \(\Delta\) contains the product \(F^2U\), so components of \(U\) at wavevectors around \(2k_0\) also contribute, each with its own damping factor. The envelope integral alone gives 0.26, so it accounts for the direction but not the size, and the full ratio depends on the width: it runs from 0.67 at 56 atomic layers to 0.07 at 64.

Width matters too. Keeping strain and barrier fixed and going from 56 to 64 atomic layers in steps of two, the abrupt well gives 0.012, 0.039, 0.051, 0.047 and 0.031 meV; a larger plane-wave basis shifts these by up to 0.002 meV. The two walls contribute to \(\Delta\) with different phases. A single added layer changes \(k_0L\) by 1.3 rad, so neighbouring widths, which these even steps skip, can differ more strongly: 57, 59, 61 and 63 layers give 0.054, 0.030, 0.001 and 0.023 meV. For a symmetric well of depth \(U_0\) and width \(L\), integration by parts gives the leading term

\[
-MU_0\int_{-L/2}^{L/2}F^2\cos(2k_0z)\,dz
\approx-\frac{MU_0F^2(L/2)}{k_0}\sin(k_0L).
\]

This shows how interference arises, but it is too crude to place the maxima: it predicts almost no splitting at 58 layers, where the full calculation gives 0.039 meV. It drops the slope of \(F^2\) at the wall and the higher harmonics of \(u_+^*u_-\), but restoring these two does not close the gap at 58 layers. The formula also inherits the approximate form of \(\psi_\pm\), in which a single periodic part \(u_\pm\) serves for all the wavevectors in the confined state.

**How this compares with a real device**

The strain and barrier are roughly those of silicon between Si\(_{0.7}\)Ge\(_{0.3}\) layers. Measured values of \(\Xi_u\) are nearer 9 eV, which would raise the strain splitting to about 0.19 eV. Valley splittings in real Si/SiGe dots are roughly 0.01 to 0.3 meV and vary between dots. The abrupt-wall result lies in that range, but this is not evidence that the abrupt wall is realistic. Atomic steps in the walls are left out too. Two further omissions can be estimated:

- **Gate field.** A field of 0.05 MV/cm drops 40 meV across the well. With everything else fixed, it raises the abrupt-wall splitting from 0.051 to 0.123 meV.
- **Alloy disorder.** Germanium atoms sit at random sites, so the potential varies irregularly from site to site.

For the disorder, let \(x\) be the germanium fraction, \(v\) the volume per atom, and \(U_0/x\) the potential per unit fraction. Independent site occupations have variance \(x(1-x)\). For a rough estimate, use \(M\) as the valley factor of each atom. This is an assumption: \(M\) belongs to a potential that depends on \(z\) only, while the factor for a single atom depends on the shape of its potential. For Gaussian shapes it ranges from 0.48 in the point-like limit down to 0.03 at a standard deviation of 0.15 nm, and other shapes can lie outside this range. Adding the squared contributions of the sites to \(\Delta\), and turning the sum over sites into an integral, then gives

\[
2\,\delta\Delta_{\rm rms}
=2|M|\frac{U_0}{x}
\sqrt{\frac{v\,x(1-x)}{2\pi r_0^2}\int F^4\,dz}\, .
\]

Here the in-plane density is \(e^{-r^2/r_0^2}/(\pi r_0^2)\), whose square integrates to \(1/(2\pi r_0^2)\), and the \(z\) integral covers the alloy. For \(r_0=20\) nm, abrupt walls, no gate field and germanium in the barrier alone, the result is 0.001 meV. As a check of the counting, a random placement of atoms for \(r_0=3\) nm gives 0.0076 meV against 0.0073 meV from the formula.

That small value relies on the electron barely entering the alloy. Blurred walls or a gate field bring it into contact with more germanium and raise the value. Suppose instead that 1% germanium is spread through the well. Taking \(F^2=(2/L)\cos^2(\pi z/L)\) gives \(\int F^4dz=3/(2L)=0.186\) nm\(^{-1}\). With \(v=0.0203\) nm\(^3\) and the same 500 meV per unit fraction,

\[
2(0.2235)(500\ \text{meV})
\sqrt{\frac{0.0203\times0.0099\times0.186}{2\pi(20)^2}}
\approx0.027\ \text{meV}.
\]

On this rough estimate, a little germanium inside the well can contribute on a scale comparable to that of the walls. Its contribution differs from dot to dot, and its size depends on the atomic potential that \(M\) stands in for here.

**What this means for your design**

The strain does a useful job: it removes the in-plane valleys from the low-energy problem. Even at 300 K, Boltzmann statistics with equal densities of states per valley put only 0.3% of bulk electrons in them. It does not isolate one of the remaining two valleys. A splitting of 0.051 meV corresponds to \(k_BT\) at 0.6 K, so that second separation is the one to worry about in a qubit. To change it, look at the interfaces, the gate field and the placement of germanium. The field works by pressing the electron against a wall, so its effect depends on how sharp that wall is and on the germanium there. Raising the biaxial strain may alter \(k_0\), \(M\) or the barrier, and so modify a splitting that the structure already produces, but it is not the source of that splitting.

The remaining values are in the numerical output below.

## Computed results

```
Lattice constant, rough input: 0.5430 nm
C11, rough input: 166 GPa
C12, rough input: 64 GPa
In-plane strain: 1.2000 %
Normal strain: -0.9253 %
Valley position k0: 0.8278 2pi/a_perp
Xi_u from small uniaxial strain: 7.8514 eV
In-plane minus z valley, direct: 166.54 meV
In-plane minus z valley, linear formula: 166.87 meV
Same direct splitting at cutoff 19.5: 165.46 meV
Bulk +z/-z difference, biaxial: 7.5e-15 eV
Added shear strain e_xy: 1.0 %
Bulk +z/-z difference, with shear: 4.0e-15 eV
Control: odd-momentum term splits by: 28.811 meV
Spin test: splitting at one generic k: 118.5865 meV
Bloch overlap at 2k0: 0.2235 (no unit)
Bloch overlap at 2k0-4pi/a, no shear: 5.1e-16 (no unit)
Bloch overlap at 2k0-4pi/a, with shear: 0.0916 (no unit)
Well barrier, rough input: 150 meV
Supercell length: 16.139 nm
Sharp well, 56 layers, 7.532 nm: splitting 0.01238 meV
Sharp well, 58 layers, 7.801 nm: splitting 0.03894 meV
Sharp well, 60 layers, 8.070 nm: splitting 0.05071 meV
Sharp well, 62 layers, 8.339 nm: splitting 0.04704 meV
Sharp well, 64 layers, 8.608 nm: splitting 0.03137 meV
Chosen well width (largest listed splitting): 8.070 nm
Splitting, interface blur 0.1 nm: 0.01011 meV
Splitting, interface blur 0.5 nm: 7.8e-11 meV
Sharp splitting with only 8 bands: 0.05089 meV
Spike height: 2.0 meV
Spike Gaussian width: 0.10 nm
Spike splitting, first order: 0.008439 meV
Spike splitting, full: 0.008330 meV
Gate field: 0.050 MV/cm
Potential drop across well: 40.35 meV
Sharp-well splitting with field: 0.12273 meV
Longitudinal mass: 0.9054 electron masses
Orbital spacing, full: 14.919 meV
Orbital spacing, envelope: 14.847 meV
Barrier Ge fraction: 0.30 (no unit)
Dot radius for disorder estimate: 20.0 nm
Random-alloy splitting scale: 0.00110 meV
Disorder test radius: 3.0 nm
Disorder test, formula: 0.00731 meV
Disorder test, random sites: 0.00756 meV
Thermal energy at 300 K: 25.85 meV
Upper-valley population at 300 K: 0.318 %
```
